# The Lattice Friedel Sum Rule and the Zero Total of Displaced States: verification in Python

```python
"""Lattice Friedel sum rule and the zero total of displaced states.

Result under test: for H = H0 + V with V on a few orbitals,
    D(z) = det(1 - V G0(z)),  delta(E) = -arg D(E + i0),
    displaced states per spin up to E:  N(E) = delta(E)/pi,
and N returns to zero above the whole spectrum, bound states included.

Host: simple cubic s band, hopping -t, band from -6t to 6t (energies in eV).
Defect: site level U, hopping to its six neighbours -(t + dt).
g00 is the site-diagonal host Green function; |s> is the normalized
symmetric sum of the six neighbour orbitals of the defect site |0>.
"""
import numpy as np
from scipy.optimize import brentq
from scipy.constants import physical_constants

t = 1.0
edge = 6 * t
hartree = physical_constants["Hartree energy in eV"][0]


def soft_rule(a, b, n):
    """Gauss-Legendre rule with nodes crowded at both ends of (a, b)."""
    x, w = np.polynomial.legendre.leggauss(n)
    x, w = (x + 1) / 2, w / 2
    return a + (b - a) * x**2 * (3 - 2 * x), (b - a) * w * 6 * x * (1 - x)


def square_green(w):
    """Site Green function of the square lattice, real w meaning w + i0."""
    w = np.asarray(w, complex)
    r = 1 - (4 * t / w) ** 2
    s = np.sqrt(r)
    on_cut = (w.imag == 0) & (r.real < 0)
    s = np.where(on_cut, 1j * np.sign(w.real) * np.sqrt(np.abs(r)), s)
    a, b = np.ones_like(s), s
    for _ in range(15):                      # arithmetic-geometric mean
        a, b = (a + b) / 2, np.sqrt(a) * np.sqrt(b)
    return 1 / (w * a)


def g00_single(z):
    """Cubic Green function: zone integral over the third wave number."""
    cuts = [(c * t - np.real(z)) / (2 * t) for c in (-4, 0, 4)]
    points = sorted([0.0, np.pi] + [np.arccos(c) for c in cuts if abs(c) < 1])
    rules = [soft_rule(a, b, 60) for a, b in zip(points[:-1], points[1:])]
    k = np.concatenate([r[0] for r in rules])
    weight = np.concatenate([r[1] for r in rules])
    return np.sum(weight * square_green(z + 2 * t * np.cos(k))) / np.pi


def g00(z):
    return np.array([g00_single(v) for v in np.atleast_1d(z)])


def determinant(z, U, dt, g=None):
    z = np.atleast_1d(z)
    g = g00(z) if g is None else g
    x = z * g - 1
    g0s, gss = -x / (np.sqrt(6) * t), z * x / (6 * t**2)
    green = np.moveaxis(np.array([[g, g0s], [g0s, gss]]), -1, 0)
    V = np.array([[U, -np.sqrt(6) * dt], [-np.sqrt(6) * dt, 0.0]])
    return np.linalg.det(np.eye(2) - V @ green)


def bound_states(U, dt):
    """Zeros of D below and above the band."""
    found = []
    for side in (-1, 1):
        grid = side * (edge + 20 * t * np.linspace(0, 1, 60) ** 2)
        values = determinant(grid, U, dt).real
        found.append([brentq(lambda e: determinant(e, U, dt)[0].real,
                             grid[i], grid[i + 1], xtol=1e-11)
                      for i in range(len(grid) - 1)
                      if values[i] * values[i + 1] < 0])
    return found


def cluster(L):
    index = np.arange(L**3).reshape(L, L, L)
    H = np.zeros((L**3, L**3))
    for axis in range(3):
        neighbour = np.roll(index, 1, axis)
        H[index, neighbour] -= t
        H[neighbour, index] -= t
    return H


def host_levels(L):
    c = -2 * t * np.cos(2 * np.pi * np.arange(L) / L)
    return (c[:, None, None] + c[None, :, None] + c[None, None, :]).ravel()


# ---- host Green function: direct zone sum and moments of its density
z_test = 0.9 + 1.5j
assert abs(np.mean(1 / (z_test - host_levels(48))) - g00_single(z_test)) < 1e-7
parts = [soft_rule(a, b, 80) for a, b in
         ((-edge, -2 * t), (-2 * t, 2 * t), (2 * t, edge))]
nodes = np.concatenate([p[0] for p in parts])
weights = np.concatenate([p[1] for p in parts])
g_nodes = g00(nodes)
dos = -g_nodes.imag / np.pi
assert abs(np.sum(weights * dos) - 1) < 1e-4
assert abs(np.sum(weights * dos * nodes**2) - 6 * t**2) < 1e-3
g_edge = g00_single(edge).real
U_critical = 1 / g_edge
assert len(bound_states(-0.99 * U_critical, 0.0)[0]) == 0
assert len(bound_states(-1.01 * U_critical, 0.0)[0]) == 1

print(f"host hopping t = {t:.1f} eV, band from {-edge:.1f} to {edge:.1f} eV")
print(f"host density of states integrates to {np.sum(weights * dos):.5f}")
print(f"g00 at upper band edge = {g_edge:.5f} 1/eV")
print(f"critical single-site attraction |U| = {U_critical:.4f} eV")

table = np.array([-6, -4, -2, -1, 0, 2, 4, 6]) * t
energies = np.concatenate([nodes, table])
g_all = np.concatenate([g_nodes, g00(table)])
order = np.argsort(energies)
L = 12
H_host, E_host = cluster(L), host_levels(L)
mu, kT = -1.0, 0.5
print(f"cluster for comparison: {L} x {L} x {L} sites, periodic")
print(f"smeared counts use mu = {mu:.1f} eV, kT = {kT:.1f} eV")


def fermi(e):
    return 1 / (1 + np.exp((e - mu) / kT))


cases = {"A": (-2.0, 0.0, 0, 0), "B": (-5.0, 0.5, 1, 0), "C": (-1.0, 1.0, 1, 1)}
for name, (U, dt, expect_below, expect_above) in cases.items():
    below, above = bound_states(U, dt)
    assert (len(below), len(above)) == (expect_below, expect_above)

    # phase through the band, joined to the bound states at the bottom only
    D = determinant(energies[order], U, dt, g_all[order])
    phase = -np.unwrap(np.angle(D))
    phase += np.pi * len(below) - phase[0]
    N = np.empty_like(phase)
    N[order] = phase / np.pi
    N_nodes, N_table = N[:len(nodes)], N[len(nodes):]
    band_change = N_table[-1] - N_table[0]
    total = len(below) + band_change + len(above)
    assert abs(total) < 1e-5

    # no winding of D along a line in the upper half plane
    line = np.sinh(np.linspace(-6, 6, 400)) + 0.3j
    turn = np.unwrap(np.angle(determinant(line, U, dt)))
    assert abs(turn[-1] - turn[0]) < 1e-4

    # perturbed cluster by diagonalization
    H = H_host.copy()
    H[0, 1:] *= (t + dt) / t
    H[1:, 0] *= (t + dt) / t
    H[0, 0] = U
    E_defect = np.linalg.eigvalsh(H)

    # trace of the resolvent difference against the derivative of ln D
    z, h = 0.9 + 2.0j, 1e-4
    Dp, D0, Dm = determinant(np.array([z + h, z, z - h]), U, dt)
    trace = np.sum(1 / (z - E_defect)) - np.sum(1 / (z - E_host))
    assert abs((Dp - Dm) / (2 * h * D0) - trace) < 2e-4

    def trace_from_phase(f, df):
        outside = sum(f(b) - f(-edge) for b in below)
        outside += sum(f(b) - f(edge) for b in above)
        return outside - np.sum(weights * df(nodes) * N_nodes)

    # power moments: the cluster is exact while walks cannot wrap around it
    worst = 0.0
    for p in range(1, 5):
        direct = np.sum(E_defect**p) - np.sum(E_host**p)
        formula = trace_from_phase(lambda e: e**p, lambda e: p * e**(p - 1))
        worst = max(worst, abs(direct - formula) / edge**p)
    assert worst < 5e-5

    # displaced states with thermal occupation
    smeared_direct = np.sum(fermi(E_defect)) - np.sum(fermi(E_host))
    smeared_phase = trace_from_phase(
        fermi, lambda e: -fermi(e) * (1 - fermi(e)) / kT)
    assert abs(smeared_direct - smeared_phase) < 2e-3

    print(f"defect {name}: U = {U:.1f} eV, dt = {dt:.1f} eV")
    for label, levels in (("below", below), ("above", above)):
        for b in levels:
            print(f"  bound state {label} band: {b:.4f} eV"
                  f" = {b / hartree:.5f} hartree")
    print("  N per spin at E/eV: " + ", ".join(
        f"{e:.0f}: {n + 0.0:.4f}" for e, n in zip(table, N_table)))
    print(f"  band change {band_change:.4f}, bound {len(below) + len(above)},"
          f" total {abs(total):.4f} (magnitude)")
    print(f"  both spins at E_F = {mu:.0f} eV: {2 * N_table[3]:.4f} electrons")
    print(f"  smeared N per spin: phase {smeared_phase:.5f},"
          f" cluster {smeared_direct:.5f}")
    print(f"  largest scaled moment difference: {worst:.1e}")

# ---- chain with one raised site: fractional weights at singular edges
U1, ring = 1.5, 40
H1 = np.zeros((ring, ring))
for i in range(ring):
    H1[i, (i + 1) % ring] = H1[(i + 1) % ring, i] = -t
E_ring0 = np.linalg.eigvalsh(H1)
H1[0, 0] = U1
E_ring = np.linalg.eigvalsh(H1)
E_bound = np.sqrt(U1**2 + 4 * t**2)
near_edge = np.array([-1, 1]) * 2 * t * (1 - 1e-12)
root = np.sqrt(4 * t**2 - near_edge**2)
edge_N = -np.angle(1 - U1 / (1j * root)) / np.pi
assert np.allclose(edge_N, -0.5, atol=1e-5)
weight_low, weight_high = edge_N[0], -1 - edge_N[1]
theta = (np.arange(400) + 0.5) * np.pi / 400 - np.pi / 2
E1 = 2 * t * np.sin(theta)
smooth = -U1 * E1 / (4 * t**2 * np.cos(theta) ** 2 + U1**2)
for p in range(1, 5):
    formula = (E_bound**p + np.mean(smooth * E1**p)
               + weight_low * (-2 * t) ** p + weight_high * (2 * t) ** p)
    assert abs(formula - np.sum(E_ring**p) + np.sum(E_ring0**p)) < 1e-4
print(f"chain: U = {U1:.1f} eV, t = {t:.1f} eV, bound state {E_bound:.4f} eV")
print(f"chain edge weights: lower {weight_low:.4f}, upper {weight_high:.4f}")
print(f"chain smooth band part: {abs(np.mean(smooth)):.4f} (magnitude)")

# ---- two bands: alternating site levels +m and -m, defect on a +m site
m, U2, L2 = 2.0, -4.0, 10


def two_band_D(E):
    kappa = 1j * np.sqrt(m**2 - E**2)
    return 1 - U2 * ((E + m) * g00_single(kappa) / kappa).real


gap_level = brentq(two_band_D, -0.99 * m, 0.99 * m)
bottom = -np.sqrt(m**2 + edge**2)
D_bottom = 1 - U2 * (bottom + m) * g00_single(-edge).real / (-edge)
assert D_bottom > 0                       # nothing split off below both bands
H2 = cluster(L2)
parity = np.indices((L2, L2, L2)).sum(axis=0).ravel() % 2
H2[np.diag_indices(L2**3)] = m * (1 - 2 * parity)
levels0 = np.linalg.eigvalsh(H2)
H2[0, 0] += U2
levels = np.linalg.eigvalsh(H2)
limit = m - 1e-8


def counts(e):
    return np.array([np.sum(e <= -limit), np.sum(abs(e) < limit),
                     np.sum(e >= limit)])


change = counts(levels) - counts(levels0)
assert list(change) == [0, 1, -1]
cluster_gap = levels[abs(levels) < limit][0]
assert abs(cluster_gap - gap_level) < 5e-3
print(f"two bands: m = {m:.1f} eV, U = {U2:.1f} eV, gap {-m:.1f} to {m:.1f} eV")
print(f"two bands: D at the lowest band edge = {D_bottom:.4f}")
print(f"gap level: determinant {gap_level:.4f} eV, cluster {cluster_gap:.4f} eV")
print(f"state change: lower band {change[0]}, gap {change[1]},"
      f" upper band {change[2]}")
print("every check passed")
```

Printed output:

```
host hopping t = 1.0 eV, band from -6.0 to 6.0 eV
host density of states integrates to 1.00000
g00 at upper band edge = 0.25273 1/eV
critical single-site attraction |U| = 3.9568 eV
cluster for comparison: 12 x 12 x 12 sites, periodic
smeared counts use mu = -1.0 eV, kT = 0.5 eV
defect A: U = -2.0 eV, dt = 0.0 eV
  N per spin at E/eV: -6: 0.0000, -4: 0.1932, -2: 0.3809, -1: 0.2677, 0: 0.2326, 2: 0.1609, 4: 0.0612, 6: 0.0000
  band change 0.0000, bound 0, total 0.0000 (magnitude)
  both spins at E_F = -1 eV: 0.5354 electrons
  smeared N per spin: phase 0.27164, cluster 0.27175
  largest scaled moment difference: 1.4e-08
defect B: U = -5.0 eV, dt = 0.5 eV
  bound state below band: -7.3403 eV = -0.26975 hartree
  N per spin at E/eV: -6: 1.0000, -4: 0.6125, -2: 0.5150, -1: 0.3319, 0: 0.2494, 2: 0.1134, 4: 0.0000, 6: 0.0000
  band change -1.0000, bound 1, total 0.0000 (magnitude)
  both spins at E_F = -1 eV: 0.6638 electrons
  smeared N per spin: phase 0.34810, cluster 0.34826
  largest scaled moment difference: 3.4e-08
defect C: U = -1.0 eV, dt = 1.0 eV
  bound state below band: -6.4595 eV = -0.23738 hartree
  bound state above band: 6.0587 eV = 0.22265 hartree
  N per spin at E/eV: -6: 1.0000, -4: 0.4448, -2: 0.3400, -1: 0.1472, 0: 0.0355, 2: -0.2418, 4: -0.3416, 6: -1.0000
  band change -2.0000, bound 2, total 0.0000 (magnitude)
  both spins at E_F = -1 eV: 0.2944 electrons
  smeared N per spin: phase 0.15542, cluster 0.15557
  largest scaled moment difference: 1.3e-07
chain: U = 1.5 eV, t = 1.0 eV, bound state 2.5000 eV
chain edge weights: lower -0.5000, upper -0.5000
chain smooth band part: 0.0000 (magnitude)
two bands: m = 2.0 eV, U = -4.0 eV, gap -2.0 to 2.0 eV
two bands: D at the lowest band edge = 0.2714
gap level: determinant -0.2886 eV, cluster -0.2885 eV
state change: lower band 0, gap 1, upper band -1
every check passed
```
